Electron density against barrier thickness at an AlGaN/GaN interface

**1. What dimensions and linearity fix**

An AlGaN barrier of thickness d lies on thick GaN. The interface carries a fixed positive bound charge eN per unit area. Donor-like levels at the free surface can release electrons, which collect in the GaN at the interface with density n per unit area. Let W be the energy needed to take an electron from a surface level to the GaN band edge when the barrier holds no electric field.

Suppose first that confinement in the GaN costs nothing. The available quantities are then N, d, W and e²/ε_b, where ε_b is the barrier permittivity. Since e²/ε_b is an energy times a length, e²Nd/ε_b is an energy. Two dimensionless groups can be formed. One is Nd², which compares the barrier thickness with the spacing between charges; it drops out here because the charges are treated as smooth sheets. The other is

x = ε_b W/(e²Nd).

Hence n/N = f(x). Electrostatics says more. The barrier field comes from the uncompensated charge e(N − n), so N and n enter the voltage drop only as N − n. The drop that balances W is proportional to (N − n)d, which gives

N − n = c ε_b W/(e²d), or f(x) = 1 − c x,

with c a pure number. Gauss's law will give c = 1. The density therefore starts at a finite thickness and approaches N as 1/d. Confinement adds an energy that depends on n and changes the curve, but, as shown below, not its starting point.

**2. Charges and field**

Let z run from the surface (z = 0) into the crystal, with the interface at z = d. For metal-polar growth the polarization points along +z and is larger in the strained AlGaN, P_b, than in the GaN, P_w. The bound interface charge is P_b − P_w = eN > 0.

The surface carries −P_b = −eN − P_w. The part −P_w, and its partner +P_w at the far side of the GaN, are assumed to be cancelled by fixed charges outside the model, so that the field deep in the GaN vanishes. There is no other doping.

A donor-like level is neutral when filled and positive when empty. Each channel electron leaves one positive donor behind, so the sheet charges are

surface: −e(N − n),
interface: +eN,
channel: −en.

They sum to zero. With no field outside, Gauss's law just inside the surface gives

ε_b E_z = −e(N − n).

The field points toward the surface and pushes electrons toward the interface. The conduction edge E_C has slope eE_z:

dE_C/dz = −e²(N − n)/ε_b.

**3. The balance condition**

The surface level lies E_D below the barrier conduction edge. At zero temperature, and with the donor charge treated as a smooth sheet, a dense, partly emptied level holds the Fermi level E_F at its own energy, so E_C(0) − E_F = E_D. Across the barrier the edge falls by e²(N − n)d/ε_b, and at the interface it steps down by the band offset D_c. On the GaN side

E_C(d⁺) − E_F = E_D − e²(N − n)d/ε_b − D_c.

Let Δ(n) be the height of E_F above this GaN edge. The left side is −Δ(n). With W = E_D − D_c,

e²(N − n)d/ε_b = W + Δ(n). (1)

Solving for the density,

n = N − ε_b [W + Δ(n)]/(e²d). (2)

This holds when the level is partly emptied. Whether it is emptied at all is a question of energy.

**4. The critical thickness from the energy**

Per unit area, the barrier field energy is ε_b E_z²d/2 = e²(N − n)²d/(2ε_b). Lifting n electrons from the level to the band edge and across the offset costs nW. Let u(n) be the energy of the channel, including the field inside the GaN, with du/dn = Δ(n). Then

U(n) = e²(N − n)²d/(2ε_b) + nW + u(n),

dU/dn = −e²(N − n)d/ε_b + W + Δ(n),

d²U/dn² = e²d/ε_b + dΔ/dn.

Setting the first derivative to zero returns equation (1). Section 6 shows that, in the one-subband mean-field model, Δ rises with n and Δ(0) = 0. Then U is convex and has one minimum. At n = 0,

dU/dn = W − e²Nd/ε_b.

If this is positive or zero, the first electron gains nothing by moving, and n = 0. Occupation begins when it changes sign, at

**d_cr = ε_b (E_D − D_c)/(e²N).** (3)

For d ≤ d_cr the channel is empty; for d > d_cr equation (2) applies. Confinement does not shift d_cr, because its cost vanishes with the density. This rests on the field vanishing deep in the GaN. A compensated buffer leaves a field F at n = 0, which reduces the barrier field and keeps Δ(0) finite, so that d_cr = ε_b [W + Δ(0)]/(e²N − eε_w F), with ε_w the GaN permittivity and Δ(0) = 2.34 (ħ²/2m)^(1/3)(eF)^(2/3) for a hard wall and mass m. With the inputs of section 8 and the Fermi level held 2.5 eV below the conduction edge at a depth of 300 nm, Δ(0) is 0.056 eV and d_cr rises from 3.42 to 3.70 nm.

Two conditions belong here. If E_D < D_c, the transfer pays without any field and the critical thickness is zero. If the donor density n_D is smaller than the solution of (2), all donors are emptied, the Fermi level leaves the surface level, and n stays at n_D as long as the donors are the only source of electrons. The voltage drop then grows with d, and in a thick enough barrier the valence edge at the surface would reach the Fermi level and supply more electrons; that case is outside this model.

**5. Shape of the curve**

Equation (3) gives W = e²N d_cr/ε_b. Inserting this in (1) and dividing by e²(N − n)/ε_b gives the thickness explicitly:

d = [N d_cr + ε_b Δ(n)/e²]/(N − n). (4)

As n rises, the numerator rises and the denominator falls, so d increases with n and the relation can be inverted. Dropping Δ gives the simple law

n = N(1 − d_cr/d), (5)

which confirms c = 1. Since Δ > 0 in this model, (5) is an upper bound on the zero-temperature density. For thick barriers n approaches N and, to leading order,

N − n ≈ ε_b [W + Δ(N)]/(e²d).

A second case is a set of surface levels spread in energy. Let there be g levels per unit area and energy, starting at depth E_D and extending downward. After n electrons have left, the next one lies at depth E_D + n/g. Replacing E_D by this value in (1) and multiplying by ε_b/e² gives

N(d − d_cr) = n[d + ε_b/(e²g)] + ε_b Δ(n)/e².

The threshold is unchanged, but the density is lower at every thickness above it. The fixed level is the limit of large g.

**6. Energy of the channel**

Take one subband behind an impenetrable wall, in mean field. At depth s = z − d let

ψ² = (b³/2) s² exp(−bs), ψ = (b³/2)^(1/2) s exp(−bs/2).

This is normalized, since ∫s² exp(−bs) ds = 2/b³, and its mean depth is 3/b. The length 1/b is found by minimizing the energy.

*Kinetic energy.* With ψ′ = (b³/2)^(1/2)(1 − bs/2) exp(−bs/2),

∫ψ′² ds = (b³/2)[1/b − 1/b + 1/(2b)] = b²/4.

For mass m the kinetic energy per electron is ħ²b²/(8m).

*Field energy.* The fraction of electrons deeper than s is, with t = bs,

Q = exp(−t)(1 + t + t²/2).

The field vanishes deep in the GaN, so at depth s its magnitude is enQ/ε_w, with ε_w the GaN permittivity. Squaring the bracket in Q gives 1 + 2t + 2t² + t³ + t⁴/4. Using ∫tᵏ exp(−2t) dt = k!/2^(k+1),

∫Q² dt = 1/2 + 1/2 + 1/2 + 3/8 + 3/16 = 33/16.

The field energy per area is (e²n²/(2ε_w b))(33/16) = 33e²n²/(32ε_w b).

*Motion along the interface.* With two spins the density of states is m/(πħ²). The subband is filled up to πħ²n/m, at half that energy per electron on average.

Together,

u = nħ²b²/(8m) + 33e²n²/(32ε_w b) + πħ²n²/(2m).

Stationarity in b requires

nħ²b/(4m) = 33e²n²/(32ε_w b²),

b³ = 33me²n/(8ε_w ħ²). (6)

Since u is stationary in b, du/dn can be taken at fixed b:

Δ = ħ²b²/(8m) + 33e²n/(16ε_w b) + πħ²n/m.

Multiplying the stationarity condition by b/n shows that 33e²n/(32ε_w b) = ħ²b²/(4m), so the middle term is ħ²b²/(2m). Hence

Δ(n) = 5ħ²b²/(8m) + πħ²n/m. (7)

The middle term is the mean potential energy measured from the interface edge, so Δ has the reference point used in section 3. By (6), b² varies as n^(2/3). Thus Δ rises with n and vanishes at n = 0, as section 4 required.

**7. The foot of the curve**

Multiplying (4) by N − n and rearranging gives

N(d − d_cr) = nd + ε_b Δ(n)/e².

At small n the largest term on the right is the one in n^(2/3). Writing Δ ≈ A n^(2/3), with

A = (5ħ²/(8m)) [33me²/(8ε_w ħ²)]^(2/3),

the onset is

n ≈ [e²N(d − d_cr)/(ε_b A)]^(3/2). (8)

The density leaves zero with zero slope, whereas (5) starts with a finite slope. The two terms nd_cr and ε_b A n^(2/3)/e² are equal at

n_x = [ε_b A/(e²d_cr)]³,

which sets the density scale of the onset. Equation (8) is accurate only far below n_x, because the largest neglected term shrinks only as n^(1/3) relative to the one kept. With the inputs of section 8, (8) is still about 40 percent too high at n = n_x/100.

**8. Worked example**

The inputs are round, rough typical values for a barrier with about one third aluminium: N = 0.16 nm⁻² (1.6 × 10¹³ cm⁻²), E_D = 1.60 eV, D_c = 0.50 eV, relative permittivities 9.0 in the barrier and 9.5 in the GaN, and m = 0.20 electron masses. The field lies along the c axis, where reported static permittivities are nearer 10; since d_cr is proportional to ε_b, a barrier value of 10.3 would give 3.91 nm instead of the 3.42 nm found below. The donor density is 5 × 10¹³ cm⁻², above N, so the donors are never exhausted. Useful constants are e²/ε₀ = 18.10 eV nm and ħ²/m_e = 0.0762 eV nm².

The critical thickness is

d_cr = 9.0 × 1.10/(18.10 × 0.16) = 3.42 nm.

For d = 20 nm the simple law gives

n = 1.60 × (1 − 3.42/20) = 1.33 (10¹³ cm⁻²).

Equations (2), (6) and (7) must be solved together, which was done by numerical root finding. The solution is n = 0.1184 nm⁻². To verify it, (6) gives b = 1.347 nm⁻¹, and then

5 × 0.0762 × 1.347²/(8 × 0.20) = 0.432 eV,
π × 0.0762 × 0.1184/0.20 = 0.142 eV,

so Δ is 0.573 eV when the terms are added before rounding. Returning to (2),

n = 0.16 − 9.0 × (1.10 + 0.573)/(18.10 × 20) = 0.118 nm⁻²,

or 1.18 × 10¹³ cm⁻².

To judge the channel model, the Schrödinger and Poisson equations were also solved together by finite differences. This calculation has a finite band offset, the same parabolic mass 0.20 in both layers, 24 subbands with thermal filling, 40 nm of GaN, and the surface edge held at E_D above the Fermi level. Densities are in 10¹³ cm⁻²:

d = 5 nm: simple law 0.506, one subband 0.299, numerical at 300 K 0.335
d = 10 nm: 1.05, 0.83, 0.89
d = 20 nm: 1.33, 1.18, 1.23
d = 30 nm: 1.42, 1.31, 1.35

Relative to the numerical density, the simple law is about 50 percent too high at 5 nm and 8 percent too high at 20 nm. The one-subband law is about 11 and 3 percent too low.

**9. Where the one-subband estimate fails**

The estimate is not fully consistent at 20 nm. The potential energy in the GaN rises from the interface to the flat region by (e²n/ε_w)∫Q ds, and ∫Q ds is the mean depth, 3/b = 2.23 nm. The rise is

18.10 × 0.1184 × 2.23/9.5 = 0.50 eV.

This is less than Δ = 0.573 eV, so the Fermi level would lie above the flat GaN edge, and electrons must enter higher states. By the stationarity condition the rise equals 8ħ²b²/(11m), so Δ exceeds it once πħ²n/m exceeds 9ħ²b²/(88m). For the trial function this happens above n = 1.5 × 10¹² cm⁻², or d = 4.2 nm, which covers every row of the table. That figure comes from a small difference of energies; with the lowest subband solved exactly behind the hard wall, the crossing comes already near 0.7 × 10¹² cm⁻². The same Δ also exceeds the offset of 0.50 eV, so a hard wall is a poor picture of the barrier.

Numerical solutions at 4 K and fixed d = 20 nm separate the two faults. With a hard wall and many subbands, Δ is 0.558 eV; of the drop from 0.573 eV, about 0.006 eV is the error of the trial function and about 0.009 eV comes from the higher subbands, which hold about 10 percent of the electrons. With the finite offset Δ is 0.416 eV, or 0.409 eV if the barrier mass is raised to 0.24, which moves n by about 0.1 percent. Penetration is thus the larger correction, and 7.7 percent of the electrons lie inside the barrier. The density changes less, from 1.188 to 1.225 × 10¹³ cm⁻², because Δ enters (2) divided by d. Putting Δ = 0.416 eV into (2) gives 1.223 × 10¹³ cm⁻², so the balance condition remains good although it treats the channel charge as lying outside the barrier.

Near threshold the one-subband model was compared with a hard-wall solution. At d = 3.7 nm it gives 4.66 × 10¹¹ cm⁻², and the numerical solution at 4 K gives 4.71 × 10¹¹ cm⁻², about 1 percent more.

**10. Heat, exchange and single donors**

The sharp threshold belongs to zero temperature. At d = 3.4 nm, just below d_cr, the numerical solution at 300 K with 40 nm of GaN holds 3.4 × 10¹¹ cm⁻² (3.5 × 10¹¹ cm⁻² with 120 nm). The scale of the foot in (8) is n_x = 1.8 × 10¹² cm⁻², so at room temperature the lower part of the foot is blurred. At 20 nm, with the surface edge held fixed, heating from 4 K to 300 K changes the density by less than 0.2 percent.

Heat also moves the Fermi level relative to the donors. A filled donor has two spin states and an empty one has one, so for independent donors the empty fraction is n/n_D = 1/[1 + 2 exp(η/kT)], where η is the Fermi level above the donor level. Hence η = kT ln[(n_D/n − 1)/2], which is 0.012 eV at 300 K for the 20 nm barrier. This lowers W by the same amount and raises the one-subband density at 20 nm from 1.184 to 1.187 × 10¹³ cm⁻². Near threshold n is small and η is larger: at n = 3.4 × 10¹¹ cm⁻² it is 0.11 eV. The donors therefore blur the threshold more than the calculation with a fixed surface edge shows.

Exchange can be sized for a layer of zero width. The Fermi wave number is k_F = (2πn)^(1/2), and the interaction at wave number q is e²/(2ε_w q). Integrating over the filled circle from a point on its edge, in polar coordinates about that point, leaves the chord 2k_F cos θ integrated from −π/2 to π/2, which is 4k_F. The energy shift is

−[e²/(2ε_w)] × 4k_F/(4π²) = −e²k_F/(2π²ε_w) = −0.083 eV.

Added to Δ, it raises the density from 1.184 to 1.203 × 10¹³ cm⁻². This overstates the effect, because the real layer has a thickness comparable with 1/k_F, which weakens the interaction between electrons at different depths. Near threshold exchange matters more, since it varies as n^(1/2) while the confinement cost varies as n^(2/3): at d = 3.7 nm the same zero-width estimate, again too large, raises the one-subband density by about a quarter. Equation (8) therefore belongs to the mean-field model without exchange. Further correlation is left out.

Mean field spreads the donor charge evenly. At the onset, an electron instead feels its own empty donor. A point charge on the surface of a half-space of relative permittivity ε_r = 9.0 gives a potential energy of size e²/[2πε₀(ε_r + 1)r] at distance r, which is at most 0.084 eV at the interface when d = d_cr. If all of it were gained, W would fall by about this amount and the threshold by about 0.3 nm. The kinetic cost of binding reduces the gain.

The empty donors also repel one another, and at 20 nm they are only about 3 nm apart. Since there are more donors than empty ones, the empty ones can keep apart, which costs less than a smooth sheet. With K = e²/[2πε₀(ε_r + 1)] = 0.288 eV nm, a square lattice of charges on a smooth opposite background has energy −1.95 K n^(1/2) per charge, so emptying one more donor is cheaper by 1.5 × 1.95 K n^(1/2) = 0.29 eV at n = 0.118 nm⁻². Ordering on fixed, random donor sites gains somewhat less, and the estimate assumes no further screening at the surface. A shift of this size would lower W by more than exchange or the thermal shift η and, at fixed Δ, raise n at 20 nm by about 7 × 10¹¹ cm⁻². E_D is therefore best read as an effective pinning depth that can vary with n.

**11. Comparison with real barriers**

Real barriers of this composition, 20 to 30 nm thick, hold roughly 10¹³ electrons per cm², which agrees in size with the example. One insecure input is the single fixed surface level, since surface treatment and overlayers can change it, and under a metal gate the metal sets the surface potential instead. At fixed Δ and d = 20 nm, a change of 0.1 eV in E_D moves n by

9.0 × 0.1/(18.10 × 20) = 0.0025 nm⁻²,

or 2.5 × 10¹¹ cm⁻². The value of N is uncertain as well, and n is more sensitive to it: at 20 nm a 10 percent change in N moves n as much as 0.64 eV in E_D. Strain relaxation in thick barriers lowers N. At fixed d, W and Δ, equation (2) shows that n falls by the full loss in N: a 10 percent loss removes 1.6 × 10¹² cm⁻², or slightly less when Δ is allowed to fall with n. A thicker barrier therefore raises the density only if the gain from thickness exceeds the loss from relaxation.

The barrier field is e(N − n)/ε_b: 3.2 MV/cm at threshold and 0.84 MV/cm at 20 nm in the one-subband model.

The model also assumes that surface and channel exchange electrons. The semiclassical tunnelling factor

exp{−2∫[2m(E_C − E_F)]^(1/2) dz/ħ},

taken over the part of the barrier where E_C > E_F, is about 10⁻⁷ at d_cr and 10⁻³² at 20 nm, for m = 0.20, a parabolic band and the one-subband Δ. With Δ = 0.416 eV the second value is 10⁻³⁵, and the barrier mass and the band shape deep in the gap move it by several powers of ten. Direct tunnelling cannot maintain equilibrium through the thicker barrier. The result applies there if another path, such as thermal transfer during growth, establishes it; otherwise the surface charge may remain at a value set by the sample's history.
